\section*{Transverse effective charge of zincblende compounds in the bond-orbital model, part 2}

In a long-wavelength transverse optical vibration of a zincblende compound, the two sublattices move against each other and produce a dipole. The problem is to calculate the charge that couples to light from a model of independent two-electron bonds. The elementary charge $e$ is positive; effective charges are in units of $e$ and refer to the cation. If the cations move by $\mathbf u$ relative to the anions, the cell dipole at zero macroscopic field changes by
\begin{equation}
\delta\mathbf p=e\,e_T^*\,\mathbf u .
\label{eq:def}
\end{equation}
The cation has $4-\Delta Z$ valence electrons and the anion $4+\Delta Z$, with $\Delta Z=1$ for III-V and $2$ for II-VI compounds. Unit vectors $\mathbf n_i$ point from a cation to its four neighbours at distance $d$, and
\begin{equation}
\sum_{i=1}^{4}(\mathbf u\cdot\mathbf n_i)\,\mathbf n_i=\frac43\,\mathbf u .
\label{eq:tensor}
\end{equation}

Each bond joins a cation and an anion $sp^3$ hybrid, with energies $\varepsilon_c>\varepsilon_a$, each centred on its nucleus. The polar energy is $V_3=(\varepsilon_c-\varepsilon_a)/2$, the covalent energy $V_2>0$ is the strength of their coupling, and the polarity is $\alpha_p=V_3/\sqrt{V_2^2+V_3^2}$. A bond holds $1-\alpha_p$ electrons on the cation and $1+\alpha_p$ on the anion. The $s$ and $p$ orbitals of neighbouring atoms couple by
\begin{equation}
V_{ll'm}=\eta_{ll'm}\,\frac{\hbar^2}{m_e d^2},
\label{eq:eta}
\end{equation}
with $m_e$ the electron mass. When bond $i$ changes its length $d_i$,
\begin{equation}
\frac{\delta V_2}{V_2}=-2\,\frac{\delta d_i}{d}
=\frac{2\,\mathbf u\cdot\mathbf n_i}{d}.
\label{eq:dv2}
\end{equation}
Its polarity then changes by $\delta\alpha_i$, which moves that number of electrons from cation to anion. At fixed $V_3$, the static charge $Z^*$ and the transverse charge $e_T^*$ are
\begin{equation}
Z^*=4\alpha_p-\Delta Z,\qquad
e_T^*=Z^*+\frac83\,\alpha_p(1-\alpha_p^2).
\label{eq:restate}
\end{equation}
The last term is the transfer term. Equivalently,
\begin{equation}
e_T^*=\frac{20}{3}\alpha_p-\frac83\alpha_p^3-\Delta Z .
\label{eq:cubic}
\end{equation}
The slope is
\begin{equation}
\frac{d e_T^*}{d\alpha_p}=\frac{20}{3}-8\alpha_p^2,
\label{eq:slope}
\end{equation}
which vanishes at $\alpha_m=\sqrt{5/6}=0.913$. The ceiling of the formula is
\begin{equation}
e_{T,\max}^*=\alpha_m\Big(\frac{20}{3}-\frac83\cdot\frac56\Big)-\Delta Z
=\frac{40}{9}\alpha_m-\Delta Z=4.06-\Delta Z .
\label{eq:max}
\end{equation}

\subsection{Parameters}

Six compounds are treated: AlP, AlAs, GaP, GaAs, ZnS and ZnSe. All are given the same rounded bond length, $d=2.4$~\AA. Differences within each family then come from the atomic levels alone.

The couplings use Harrison's universal coefficients $\eta_{ss\sigma}=-1.32$, $\eta_{sp\sigma}=1.42$, $\eta_{pp\sigma}=2.22$ and $\eta_{pp\pi}=-0.63$, each multiplied by $\hbar^2/(m_ed^2)$. For hybrids that point along the bond, the covalent energy is
\begin{align}
V_2&=\frac{-\eta_{ss\sigma}+2\sqrt3\,\eta_{sp\sigma}+3\eta_{pp\sigma}}{4}\,
\frac{\hbar^2}{m_ed^2}\nonumber\\
&=3.225\times\frac{7.620~\text{eV\,\AA}^2}{(2.4~\text{\AA})^2}=4.27~\text{eV}.
\end{align}

The atomic levels are Kohn--Sham eigenvalues of free, spherical atoms in the local-density approximation, with Slater exchange and Vosko--Wilk--Nusair correlation. The calculation is nonrelativistic and has no spin polarization. The radial equations are solved self-consistently in a basis of Gaussians. The atoms have their usual ground configurations; in zinc the $4p$ level is empty. Such eigenvalues are a definite choice of model parameters. They are not removal energies, and they contain no effect of the crystal on the atom. The basis limits their accuracy to about $0.001$~eV. Harrison's coefficients are normally used with Hartree--Fock term values, which lie deeper and give a larger $V_3$; the last subsection shows how much this choice matters.

A hybrid is one quarter $s$ and three quarters $p$, so its energy is $(\varepsilon_s+3\varepsilon_p)/4$. For gallium and arsenic,
\begin{align}
\varepsilon_c&=\tfrac14\big[-8.926+3(-2.766)\big]~\text{eV}=-4.306~\text{eV},\\
\varepsilon_a&=\tfrac14\big[-14.249+3(-5.374)\big]~\text{eV}=-7.593~\text{eV}.
\end{align}

\subsection{GaAs step by step}

Half the difference of the hybrid energies is $V_3=1.644$~eV. The polarity is
\begin{equation}
\alpha_p=\frac{1.644}{\sqrt{4.266^2+1.644^2}}=\frac{1.644}{4.572}=0.360 .
\end{equation}
The two parts of the charge are
\begin{align}
Z^*&=4(0.360)-1=0.44,\\
\frac83\,\alpha_p(1-\alpha_p^2)&=\frac83(0.360)(1-0.129)=0.84 .
\end{align}
Their sum, rounded after the addition, is $e_T^*=1.27$. Charge transfer contributes almost twice as much as the static charge.

The transfer can be seen bond by bond. Move the cation by $0.01$~\AA\ along $z$. Two neighbours lie ahead, with $\mathbf n_i\cdot\hat{\mathbf z}=1/\sqrt3$, and two lie behind, with $\mathbf n_i\cdot\hat{\mathbf z}=-1/\sqrt3$. The two bonds ahead shorten by $0.0058$~\AA, and the two behind lengthen by the same amount to this accuracy. Diagonalizing each bond again at its new length changes the polarity by $-0.0015$ ahead and by $+0.0015$ behind. The $z$ component of the transferred dipole is minus the sum of $\delta\alpha_i\,d\,(\mathbf n_i\cdot\hat{\mathbf z})$, in units of $e$. All four bonds contribute with the same sign:
\begin{equation}
4\times0.0015\times\frac{2.4~\text{\AA}}{\sqrt3}\approx0.0083~\text{\AA}.
\end{equation}
Division by the displacement of $0.01$~\AA\ gives $0.83$, which agrees with the transfer term within the rounding of $\delta\alpha_i$.

\subsection{Six compounds}

The same steps give the following values. Charges are in units of $e$, and each entry is rounded separately; the last digit can be off by one.

\begin{center}
\begin{tabular}{lccccc}
 & $V_3$ (eV) & $\alpha_p$ & $Z^*$ & transfer & $e_T^*$\\
AlP & 1.82 & 0.39 & 0.57 & 0.89 & 1.46\\
AlAs & 1.77 & 0.38 & 0.54 & 0.87 & 1.41\\
GaP & 1.69 & 0.37 & 0.48 & 0.85 & 1.33\\
GaAs & 1.64 & 0.36 & 0.44 & 0.84 & 1.27\\
ZnS & 3.58 & 0.64 & 0.57 & 1.01 & 1.58\\
ZnSe & 3.39 & 0.62 & 0.49 & 1.02 & 1.50
\end{tabular}
\end{center}

The zinc compounds are much more polar than the III-V compounds, yet their transverse charges are only a little larger: the family means are 1.54 and 1.37. The formula shows why. Going from GaAs to ZnSe raises $4\alpha_p$ from 1.44 to 2.49, but $\Delta Z$ rises by one at the same time, so the static charge hardly changes. The transfer term rises only from 0.84 to 1.02, because $\alpha_p(1-\alpha_p^2)$ flattens towards its maximum at $\alpha_p=1/\sqrt3\approx0.58$, and ZnSe lies close to that maximum. This rise is most of the difference between the two transverse charges.

\subsection{What a measurement gives}

The transverse charge can be obtained from the splitting of the optical vibrations. Let $\mu$ be the reduced mass of the two atoms, $\Omega$ the cell volume, $\omega_T$ the transverse frequency and $\varepsilon_\infty$ the dielectric constant of the electrons with the atoms held fixed. To second order in $\mathbf u$ and the macroscopic field $\mathbf E$, the energy function of a cell is
\begin{equation}
U=\tfrac12\mu\omega_T^2u^2-e\,e_T^*\,\mathbf u\cdot\mathbf E
-\tfrac12\Omega\varepsilon_0(\varepsilon_\infty-1)E^2 .
\end{equation}
The polarization is $-\Omega^{-1}\partial U/\partial\mathbf E$, and the force is $-\partial U/\partial\mathbf u$:
\begin{align}
\mathbf P&=\frac{e\,e_T^*}{\Omega}\mathbf u+\varepsilon_0(\varepsilon_\infty-1)\mathbf E,\\
\mu\ddot{\mathbf u}&=-\mu\omega_T^2\mathbf u+e\,e_T^*\mathbf E .
\end{align}
The first relation reproduces the definition of $e_T^*$ at $\mathbf E=0$. In a longitudinal wave without free charge, $\varepsilon_0\mathbf E+\mathbf P=0$. Inserting $\mathbf P$ gives
\begin{equation}
\mathbf E=-\frac{e\,e_T^*}{\Omega\varepsilon_0\varepsilon_\infty}\,\mathbf u .
\end{equation}
This field adds a restoring force, and the longitudinal frequency $\omega_L$ obeys
\begin{equation}
\omega_L^2-\omega_T^2=\frac{e^2(e_T^*)^2}{\varepsilon_0\varepsilon_\infty\mu\Omega}.
\end{equation}
The splitting contains the square of the charge. It fixes the magnitude and leaves the sign open.

\subsection{Comparison with the measured size}

Measured magnitudes in both families are roughly 2. This is a one-figure value, and it supports a comparison of size, not a ranking of the six compounds.

Three statements can be made at that level. First, the static charge alone, about 0.5 in all six cases, is too small by a factor of about four. Second, the transfer term brings the result to the right order and keeps the two families similar, as the measurements are. Third, the model with these parameters remains too small: the means 1.37 and 1.54 are about 68 and 77 per cent of the rough measured size.

The formula can also be read backwards. Setting $e_T^*=2$ for a III-V compound gives
\begin{equation}
\frac{20}{3}\alpha_p-\frac83\alpha_p^3=3
\;\Longrightarrow\;
8\alpha_p^3-20\alpha_p+9=(2\alpha_p-1)(4\alpha_p^2+2\alpha_p-9)=0 .
\end{equation}
The quadratic factor has the roots $(-1\pm\sqrt{37})/4$, both outside the range from 0 to 1, so $\alpha_p=0.50$. For a II-VI compound the right-hand side of the first equation is 4, and
\begin{equation}
8\alpha_p^3-20\alpha_p+12=4(\alpha_p-1)(2\alpha_p^2+2\alpha_p-3)=0 .
\end{equation}
Two roots lie in the range from 0 to 1: $\alpha_p=(\sqrt7-1)/2=0.82$ and $\alpha_p=1$. The second is only a limit, approached when $V_3/V_2$ goes to infinity.

The required polarities are well above the calculated ones, which are 0.36 to 0.39 and 0.62 to 0.64. In terms of energy, $V_3=V_2\,\alpha_p/\sqrt{1-\alpha_p^2}$. At the same $V_2$ the III-V value would have to be $4.27/\sqrt3=2.5$~eV instead of 1.6 to 1.8~eV. For the lower II-VI root it would have to be about 6.2~eV instead of 3.4 to 3.6~eV.

The II-VI inversion deserves little weight. The slope $20/3-8\alpha_p^2$ is 4.7 at the III-V root but only 1.2 at the lower II-VI root, and an error in the charge is divided by this slope when it is converted to an error in the polarity. A small error is thus strongly reduced in the first case and hardly reduced in the second. Nearer the ceiling, where the slope falls below one, it is amplified. Moreover, the ceiling for II-VI compounds is 2.06, just above the rough measured size. A II-VI compound with a larger charge could not be described by any polarity in this formula. ZnS is near or beyond this limit: the usual values of its optical frequencies and $\varepsilon_\infty$ give a magnitude of about 2.1.

\subsection{Sensitivity to the bond length}

Increasing $d$ from 2.4 to 2.5~\AA\ at fixed atomic levels lowers $V_2$ and raises the polarity. The charge of GaAs rises from 1.27 to 1.42, and that of ZnSe from 1.50 to 1.61. The rounding of the bond length thus matters at the level of 0.1, but a change of this size does not remove the shortfall. It does decide the order within the table. With the real lengths, about 2.35~\AA\ for AlP, GaP and ZnS and 2.45~\AA\ for AlAs, GaAs and ZnSe, the arsenides and the selenide come out above the phosphides and the sulfide with the same cation (1.35 against 1.27 for GaAs and GaP), the reverse of the order at a common length.

\subsection{Restoring the coupling between bonds}

The same atomic levels and couplings define a full nearest-neighbour $sp^3$ model, in which every orbital of an atom couples to every orbital of its neighbours. It also keeps the $s$ and $p$ levels of each atom separate, which couples the four hybrids on one atom. Comparing it with the bond formula shows the joint effect of these two kinds of coupling between bonds. It is still a model with the same parameters and is no reference for the real crystal.

Let $T(\mathbf b)$ be the $4\times4$ matrix of couplings from a cation to an anion at relative position $\mathbf b$. For wavevector $\mathbf k$, the cation--anion block of the Hamiltonian is
\begin{equation}
H_{ca}(\mathbf k)=\sum_{i=1}^4e^{i\mathbf k\cdot\mathbf b_i}\,T(\mathbf b_i),
\qquad \mathbf b_i=d\,\mathbf n_i ,
\end{equation}
and the diagonal blocks contain the atomic levels. Differentiation with respect to $\mathbf k$ multiplies each term by $i\mathbf b_i$, which is $i$ times the anion position minus the cation position. This is the matrix element of $i[H,\mathbf r]$ for a diagonal position operator. Between a filled state $v$ and an empty state $m$ with energies $E_v$ and $E_m$, it follows that
\begin{equation}
\langle v|\mathbf r|m\rangle
=\frac{-i\,\langle v|\partial H/\partial\mathbf k|m\rangle}{E_v-E_m}.
\end{equation}
Moving the cations by $\mathbf u$ changes $T(\mathbf b_i)$ to $T(\mathbf b_i-\mathbf u)$. Call the resulting first-order change of the Hamiltonian $\delta H$. Perturbation theory mixes empty states into the filled ones with amplitudes $\langle m|\delta H|v\rangle/(E_v-E_m)$. The electronic position, summed over a cell, shifts by
\begin{equation}
\delta\mathbf r=\frac{4}{N_k}\sum_{\mathbf k}\sum_{v,m}
\mathrm{Re}\,\frac{\langle v|\mathbf r|m\rangle\langle m|\delta H|v\rangle}{E_v-E_m},
\end{equation}
where $N_k$ is the number of wavevectors. The factor 4 is two for spin times two for the complex-conjugate term. If $N_c$ electrons reside on the cation, then
\begin{equation}
e_T^*\,\mathbf u=(4-\Delta Z-N_c)\,\mathbf u-\delta\mathbf r .
\end{equation}
The bracket is the static charge of this model. The sums were evaluated on a grid of $16^3$ wavevectors, with the derivative of $T$ taken by finite differences:

\begin{center}
\begin{tabular}{lcccc}
 & \multicolumn{2}{c}{static charge} & \multicolumn{2}{c}{$e_T^*$}\\
 & bonds & full & bonds & full\\
AlP & 0.57 & 0.27 & 1.46 & 1.44\\
AlAs & 0.54 & 0.20 & 1.41 & 1.31\\
GaP & 0.48 & 0.16 & 1.33 & 1.37\\
GaAs & 0.44 & 0.10 & 1.27 & 1.24\\
ZnS & 0.57 & 0.24 & 1.58 & 1.59\\
ZnSe & 0.49 & 0.14 & 1.50 & 1.49
\end{tabular}
\end{center}

The static charge falls by 0.30 to 0.35, whereas the transverse charge changes by at most 7 per cent of its bond-orbital value. The fall of the static charge comes from the $s$--$p$ splitting on the atoms: in GaAs this splitting alone lowers it from 0.44 to 0.04, while the extra couplings between neighbours alone leave it at 0.47. In the basis of bond orbitals, about half of the fall (0.14 to 0.17) is the mixing of antibonding states into the filled bands, since an antibonding state has weight $(1+\alpha_p)/2$ on the cation, more than a bonding state has; the rest is interference between the bonding and antibonding state of the same bond. The small change of the transverse charge is a cancellation. In GaAs the $s$--$p$ splitting alone would give about 0.8 and the extra couplings alone about 1.8, so the agreement is shown for these parameters only. For these parameters, the neglected coupling between bonds does not account for the shortfall against the measured size.

\subsection{If the polar energy also responds}

The assumption of fixed $V_3$ can be relaxed in a simple way. By tetrahedral symmetry, the average energy of the four hybrids on an atom cannot change in first order in $\mathbf u$, since no scalar can be formed linearly from one vector. Individual hybrids can shift, however, because each has its own direction. Suppose that electrostatic fields inside the cell give
\begin{equation}
\frac{\delta V_{3,i}}{V_3}=\gamma\,\frac{\mathbf u\cdot\mathbf n_i}{d},
\end{equation}
with a number $\gamma$ that the present model does not determine. The polarity depends on the ratio $V_3/V_2$ alone, so an equal relative change of $V_3$ acts oppositely to one of $V_2$:
\begin{equation}
\delta\alpha_i=\alpha_p(1-\alpha_p^2)
\left(\frac{\delta V_{3,i}}{V_3}-\frac{\delta V_{2,i}}{V_2}\right)
=(\gamma-2)\,\alpha_p(1-\alpha_p^2)\,\frac{\mathbf u\cdot\mathbf n_i}{d}.
\end{equation}
The sum over bonds then replaces the factor $8/3$ by $\frac43(2-\gamma)$. A negative $\gamma$ raises the transverse charge, and a positive one lowers it. The value $8/3$ belongs to $\gamma=0$.

The shortfall may thus come from the atomic levels, from the assumed couplings and their distance law, or from internal fields if these make $\gamma$ negative. The levels alone can account for most of it: with tabulated Hartree--Fock term values at the same $d$, the formula gives 1.8 to 2.0 for the six compounds, and local-density levels taken with half an electron removed raise GaAs from 1.27 to about 1.7. The comparison with a single measured quantity does not fix how much the other causes add. The omitted $s$--$p$ dipoles on each atom are not a cause of this kind in the bond model. The two hybrids of a bond lean towards each other, so their centres are closer together than the nuclei. Charge that flows between them covers a distance shorter than $d$, and including the dipoles would make the transfer term smaller.
